## Spin-orbit gap of an armchair nanotube: where does it come from, and how large is it?

I have a model carbon nanotube of armchair type $(n,n)$ with $n$ = 12, without a magnetic field unless one is stated. I describe it by a tight-binding model with these assumed parameters:

- bond length $b$ = 0.14 nm
- hopping between parallel p orbitals across a bond, $V_\pi$ = −2.5 eV, and along a bond, $V_\sigma$ = 6 eV
- p orbitals tangential to the circumference lie $\Delta$ = 5 eV below the radial ones and have no hopping among themselves
- atomic spin-orbit coupling $\lambda s L_z/\hbar$ with $\lambda$ = 4 meV, where $z$ is the tube axis and $s=\pm1$ is the spin along it

I would like to know:

1. What are the bands near the Dirac points, and how large is the gap?
2. What are the effective mass at the band edge and the electron energy at $k$ = 0.001 nm⁻¹ from the Dirac point?
3. Is there a zero-field spin splitting?
4. Which axial magnetic field closes the gap for one spin?

---

## Answer

**In short:** the bands are $E=\pm\sqrt{(\hbar vk)^2+D_1^2}$ with $D_1\propto1/d$. The gap is $2D_1$ = 0.576 meV, and at zero field there is no spin splitting.

I keep first order in $\lambda$ and first order in the curvature $b/d$, where $d$ is the diameter. The spin component along the axis is conserved, because the given coupling contains $L_z$ and no other component. The energy zero is the radial (π) level, and $\tau=\pm1$ labels the two valleys.

### Step 1: what symmetry permits

Take a tube of any chirality first. For given $s$ and $\tau$, the Hamiltonian near a Dirac point is a $2\times2$ matrix in the sublattices $(A,B)$.

A half turn about an axis normal to the tube wall, followed by time reversal, preserves $k$, $\tau$ and $s$. It swaps $A$ with $B$ and conjugates the matrix, which forbids a $\sigma_z$ term. Time reversal alone relates $(\tau,s,k)$ to $(-\tau,-s,-k)$. With $k$ measured from the minimum of the gap, what remains is

$$H=s\tau D_0+\tau\hbar vk\,\sigma_x+\left(\tau\frac{E_g}{2}+sD_1\right)\sigma_y .$$

Since $\sigma_x$ and $\sigma_y$ anticommute,

$$E=s\tau D_0\pm\sqrt{(\hbar vk)^2+\left(\frac{E_g}{2}+s\tau D_1\right)^2}.$$

An armchair tube also has a mirror plane that contains the axis and bisects a circumferential bond. This mirror keeps $k$ and $\tau$, reverses $s$, and swaps $A$ with $B$. Under the swap the unit matrix is even and $\sigma_y$ is odd. Hence

$$D_0=0,\qquad E_g=0,$$

while $sD_1\sigma_y$ survives.

The zero of $D_0$ fits its dependence on the chiral angle $\theta$, counted from the zigzag direction. To first order, $D_0$ is linear in the axial spin direction and linear in the curvature tensor, so it is cubic in direction and contains the harmonics 1 and 3. Turning the lattice by $\pi/3$ exchanges the valleys, so $D_0$ must change sign, which leaves the third harmonic. The mirror makes it vanish at $\theta=\pi/6$. Therefore $D_0\propto\cos(3\theta)/d$.

### Step 2: how curvature mixes the orbitals

Let $A$ sit at azimuth 0 and a neighbour $B$ at azimuth $\varphi$. Call the radial and tangential orbitals $r,t$ on $A$ and $r',t'$ on $B$. For p orbitals along unit vectors $\mathbf u,\mathbf u'$ and a bond along the unit vector $\mathbf e$,

$$\langle u'|H|u\rangle=V_\pi\,\mathbf u'\!\cdot\mathbf u+(V_\sigma-V_\pi)(\mathbf u'\!\cdot\mathbf e)(\mathbf u\cdot\mathbf e).$$

If $w$ is the component of $\mathbf e$ perpendicular to the axis, then $\mathbf r'\!\cdot\mathbf e=w\sin(\varphi/2)$ and $\mathbf t\cdot\mathbf e=w\cos(\varphi/2)$. This gives

$$\langle r'|H|t\rangle=g,\qquad \langle t'|H|r\rangle=-g,\qquad g=\sin\varphi\left[V_\pi+\frac{w^2}{2}(V_\sigma-V_\pi)\right].$$

On a flat sheet $\varphi=0$ and this mixing vanishes.

### Step 3: the spin-dependent hopping

The atomic coupling has the elements $\langle t|\lambda sL_z/\hbar|r\rangle=i\lambda s$ and $\langle r'|\lambda sL_z/\hbar|t'\rangle=-i\lambda s$. An electron can go from $r$ to $r'$ through $t$ or through $t'$. Both intermediate levels lie at $-\Delta$, so the second-order denominator is $0-(-\Delta)=\Delta$:

$$t_{\rm so}=\frac{g(i\lambda s)+(-i\lambda s)(-g)}{\Delta}=\frac{2i\lambda s\,g}{\Delta}.$$

The two paths add.

### Step 4: sum over the three bonds

In an armchair tube, one bond from $A$ to $B$ runs along the circumference and the other two are inclined:

| bond | displacement (around, along) | $\varphi$ | $w^2$ | $g$ to first order in $b/d$ |
|---|---|---|---|---|
| 1 | $(b,\;0)$ | $2b/d$ | $1$ | $g_1=\frac bd(V_\pi+V_\sigma)$ |
| 2, 3 | $(-\frac b2,\;\pm\frac{\sqrt3}{2}b)$ | $-b/d$ | $\frac14$ | $g_2=-\frac bd\,\frac{7V_\pi+V_\sigma}{8}$ |

The Dirac points have zero circumferential wave number, which the tube's periodicity allows. There the three Bloch phases are $1$ and $e^{\mp2\pi i/3}$, and the last two add to $-1$. The spin-orbit part of the matrix element $H_{BA}$ is then

$$\frac{2i\lambda s}{\Delta}(g_1-g_2)=isD_1,\qquad
\boxed{D_1=\frac{3\lambda b\,(5V_\pi+3V_\sigma)}{4\,d\,\Delta}}$$

The ordinary hopping $V_\pi$ cancels at the Dirac point. Expanded to first order in $k$, it gives $\tau\hbar vk$ with $\hbar v=\frac32|V_\pi|b$. I take the spin-orbit hopping at $k=0$. Thus $H_{BA}=\tau\hbar vk+isD_1$, and

$$\boxed{E=\pm\sqrt{(\hbar vk)^2+D_1^2}}$$

The gap is $2|D_1|$.

### Step 5: numbers for question 1

The circumference consists of $n$ lattice steps of length $3b$, so

$$d=\frac{3nb}{\pi}.$$

This gives $d$ = 1.60 nm and $b/d$ = 0.0873. The combination of hoppings is $5V_\pi+3V_\sigma$ = 5.50 eV. Then

- $D_1$ = (3/4) × 4 meV × 0.0873 × (5.50 eV / 5 eV) = 0.288 meV
- gap $2D_1$ = **0.576 meV**

**Check of the perturbation theory.** Put $G=g_1-g_2$ = 0.180 eV. At $k=0$ and $s=+1$, the four-orbital matrix in the order $(r_A,t_A,r_B,t_B)$ is

$$\begin{pmatrix}0&-i\lambda&0&-G\\ i\lambda&-\Delta&G&0\\ 0&G&0&-i\lambda\\ -G&0&i\lambda&-\Delta\end{pmatrix}.$$

Its two upper eigenvalues differ by 0.574 meV, which agrees with $2D_1$ to better than one percent.

### Step 6: mass and energy for question 2

The velocity parameter follows from $\hbar v$ = 0.525 eV nm, so $v$ = 7.98 × 10⁵ m/s. For small $k$,

$$E\simeq D_1+\frac{(\hbar vk)^2}{2D_1}\quad\Rightarrow\quad m^*=\frac{D_1}{v^2}.$$

This gives $m^*$ = **7.96 × 10⁻⁵ electron masses**.

At the requested wave number, $\hbar vk$ = 0.525 meV. The electron energy above midgap is therefore $E$ = **0.599 meV**.

### Step 7: spin splitting for question 3

For a general tube, compare $s\tau=+1$ with $s\tau=-1$ at the same $k$. The splitting is

$$\left|2D_0\pm\left[\sqrt{(\hbar vk)^2+\left(\tfrac{E_g}{2}+D_1\right)^2}-\sqrt{(\hbar vk)^2+\left(\tfrac{E_g}{2}-D_1\right)^2}\right]\right|,$$

with the upper sign for electrons and the lower sign for holes. When $|D_1|\ll E_g/2$, expansion to first order in $D_1$ gives

$$2\left|D_0\pm\frac{D_1}{\sqrt{1+(2\hbar vk/E_g)^2}}\right|.$$

The armchair tube does not meet that condition, because $E_g=0$. The unexpanded formula applies instead. Its two square roots are equal and $D_0=0$, so the splitting is **zero at every $k$ in this model**. Spin-orbit coupling opens the gap and leaves each band fourfold degenerate, with two spins and two valleys.

### Step 8: axial field for question 4

The two spins do differ in the sign of their mass term $sD_1$. A field $B$ along $+z$ has the vector potential $Bd/4$ around the circumference. For an electron of charge $-e$ it shifts the circumferential wave number by $eBd/(4\hbar)$. Expanding the ordinary hopping in this wave number adds $i\,evBd/4$ to $H_{BA}$, so

$$\text{gap for spin }s=2\left|sD_1+\frac{evBd}{4}\right|.$$

The Zeeman energy moves both bands of one spin together and drops out of this same-spin gap. For $s=-1$ the gap closes at

$$B_0=\frac{4D_1}{evd},$$

which is **0.900 T**. At that field the gap for $s=+1$ has grown to $4D_1$ = 1.15 meV.

### Results

| quantity | value |
|---|---|
| gap $2D_1$ | 0.576 meV |
| effective mass $m^*/m_e$ | 7.96 × 10⁻⁵ |
| electron energy at $k$ = 0.001 nm⁻¹ | 0.599 meV |
| zero-field spin splitting | 0 |
| field that closes the gap for $s=-1$ | 0.900 T |

These values belong to the model with the assumed parameters. Within it, $D_1\propto1/d$, so doubling the diameter halves the gap.